\section*{Pairing by polar fluctuations through a spin-orbit vertex: s-wave and odd-parity couplings}

Let $c^\dagger_{\mathbf k\alpha}$ create an electron with momentum $\mathbf k$ and pseudospin $\alpha$ in a spherical, doubly degenerate band. Inversion and time reversal are symmetries of the normal state, and the pseudospin matrices $\boldsymbol\sigma$ transform as spin. Momenta are measured in units of $k_F$, so that $|\mathbf k|=|\mathbf k'|=1$ for the two momenta of a scattering process on the Fermi surface. Define
\begin{equation}
c=\mathbf k\cdot\mathbf k',\qquad \mathbf q=\mathbf k'-\mathbf k,\qquad \mathbf g=\tfrac12(\mathbf k+\mathbf k').
\end{equation}
Angle brackets $\langle\cdots\rangle$ around functions of momentum are averages over the Fermi surface, $N_0$ is the density of states per spin, and $\Omega$ is the volume. A positive coupling $\lambda$ means attraction.

The polar mode is a vector field $\mathbf P(\mathbf r)$, odd under inversion and even under time reversal. The product $\mathbf k\times\boldsymbol\sigma$ has the same two signs, since $\mathbf k$ changes sign under both operations and $\boldsymbol\sigma$ under time reversal alone. The coupling $\alpha\,\mathbf P\cdot(\mathbf k\times\boldsymbol\sigma)$ is therefore allowed. Because $\mathbf P$ depends on position, its product with the momentum operator must be symmetrised to be Hermitian. Between plane waves the symmetrised product gives half the sum of the initial and final momenta, so the vertex is
\begin{equation}
G_i(\mathbf k',\mathbf k)=(\mathbf g\times\boldsymbol\sigma)_i .
\end{equation}
A term $(\nabla\times\mathbf P)\cdot\boldsymbol\sigma$, which would add $\mathbf q\times\boldsymbol\sigma$ to the vertex, is odd under time reversal and is forbidden. The coupling of $\nabla\cdot\mathbf P$ to the charge density is allowed; it is set to zero here, as are higher gradients.

With $Q_i(\mathbf q)=\sum_{\mathbf k}c^\dagger_{\mathbf k+\mathbf q}G_i(\mathbf k+\mathbf q,\mathbf k)c_{\mathbf k}$, the energy of a static polarisation is
\begin{equation}
\tfrac12\sum_{\mathbf q}P_i(-\mathbf q)\chi^{-1}_{ij}(\mathbf q)P_j(\mathbf q)+\frac{\alpha}{\sqrt\Omega}\sum_{\mathbf q}P_i(\mathbf q)Q_i(\mathbf q).
\end{equation}
It is stationary at $P_i(-\mathbf q)=-(\alpha/\sqrt\Omega)\,\chi_{ij}Q_j(\mathbf q)$. At this point the first term is minus half the second, which leaves
\begin{equation}
H_{\rm int}=-\frac1{2\Omega}\sum_{\mathbf q}V_{ij}(\mathbf q)Q_i(\mathbf q)Q_j(-\mathbf q),\qquad V_{ij}=\alpha^2\chi_{ij}.
\end{equation}
The static form is used for electrons within an energy $\omega_c$ of the Fermi level; retardation enters through this cutoff alone. Placing all momenta on the Fermi surface with a constant density of states assumes $\omega_c\ll E_F$, which need not hold at low carrier density. In an isotropic system
\begin{equation}
V_{ij}=V_T(q)(\delta_{ij}-\hat q_i\hat q_j)+V_L(q)\hat q_i\hat q_j ,
\end{equation}
and stability of the lattice requires $V_T,V_L\ge0$.

To find the pairing part, take the process $\mathbf k\to\mathbf k'$, $-\mathbf k\to-\mathbf k'$. Moving the annihilation operators to the right takes two exchanges of fermion operators, so the sign is unchanged:
\begin{equation}
-\frac1{2\Omega}\sum_{\mathbf k\mathbf k'}V_{ij}[G_i(\mathbf k',\mathbf k)]_{\alpha\beta}[G_j(-\mathbf k',-\mathbf k)]_{\gamma\delta}\,
c^\dagger_{\mathbf k'\alpha}c^\dagger_{-\mathbf k'\gamma}c_{-\mathbf k\delta}c_{\mathbf k\beta}.
\end{equation}
In mean field this becomes $\frac12\sum_{\mathbf k'}\Delta_{\alpha\gamma}(\mathbf k')c^\dagger_{\mathbf k'\alpha}c^\dagger_{-\mathbf k'\gamma}+{\rm h.c.}$, where
\begin{equation}
\Delta_{\alpha\gamma}(\mathbf k')=-\frac1\Omega\sum_{\mathbf k}V_{ij}[G_i]_{\alpha\beta}[G_j(-\mathbf k',-\mathbf k)]_{\gamma\delta}\langle c_{-\mathbf k\delta}c_{\mathbf k\beta}\rangle .
\end{equation}
The average is needed to first order in $\Delta$. Let $A=c_{-\mathbf k\delta}c_{\mathbf k\beta}$. The terms $\mathbf k$ and $-\mathbf k$ of the mean-field sum are equal, because $\Delta(-\mathbf k)=-\Delta(\mathbf k)^T$, and together they contain $\Delta_{\beta\delta}(\mathbf k)A^\dagger$. In equilibrium $\langle[A,H]\rangle=0$. The band energy contributes $2\xi\langle A\rangle$, with $\xi$ the energy from the Fermi level, and the pairing term contributes $\Delta_{\beta\delta}\langle1-n_{\mathbf k\beta}-n_{-\mathbf k\delta}\rangle=\Delta_{\beta\delta}\tanh(\xi/2k_BT)$. Terms with other spin indices give off-diagonal averages that vanish in the normal state. Hence
\begin{equation}
\langle c_{-\mathbf k\delta}c_{\mathbf k\beta}\rangle=-\Delta_{\beta\delta}(\mathbf k)\frac{\tanh(\xi/2k_BT)}{2\xi}.
\end{equation}
The two minus signs cancel, and the kernel acts on the gap matrix as $G_i\,\Delta\,G_j(-\mathbf k',-\mathbf k)^T$.

Write $\Delta=D\,i\sigma_y$ with $D=\psi+\mathbf d\cdot\boldsymbol\sigma$. Fermi statistics makes the singlet $\psi$ even and the triplet $\mathbf d$ odd in $\mathbf k$. Reversing both momenta reverses $\mathbf g$, and $\sigma_y\boldsymbol\sigma^T=-\boldsymbol\sigma\sigma_y$. These two signs also cancel:
\begin{equation}
i\sigma_yG_j(-\mathbf k',-\mathbf k)^T=-i\sigma_y(\mathbf g\times\boldsymbol\sigma^T)_j=G_j(\mathbf k',\mathbf k)\,i\sigma_y .
\end{equation}
This is where the evenness of the mode under time reversal enters: both members of a time-reversed pair see the fluctuation with the same sign. Replacing the momentum sum by $N_0\int d\xi\,\langle\cdots\rangle$ gives
\begin{equation}
\lambda D(\mathbf k')=N_0\langle V_{ij}G_iD(\mathbf k)G_j\rangle_{\mathbf k},\qquad
\frac1\lambda=\int_0^{\omega_c}\frac{d\xi}{\xi}\tanh\frac{\xi}{2k_BT_c}. \label{gap}
\end{equation}
The sign, the prefactor and the exchange contribution were tested against a two-electron matrix element of $H_{\rm int}$ evaluated with explicit fermion operators.

The kernel simplifies in a basis tied to the scattering process. On the Fermi surface $\mathbf g\cdot\mathbf q=(|\mathbf k'|^2-|\mathbf k|^2)/2=0$, so $\hat{\mathbf g}$, $\hat{\mathbf q}$ and $\hat{\mathbf y}=\hat{\mathbf q}\times\hat{\mathbf g}$ are orthonormal. A mode polarised along $\mathbf a$ has vertex $\mathbf a\cdot(\mathbf g\times\boldsymbol\sigma)=(\mathbf a\times\mathbf g)\cdot\boldsymbol\sigma$. For the three directions this is
\begin{equation}
\hat{\mathbf g}:\ 0,\qquad \hat{\mathbf y}:\ -|\mathbf g|\,\hat{\mathbf q}\cdot\boldsymbol\sigma,\qquad \hat{\mathbf q}:\ |\mathbf g|\,\hat{\mathbf y}\cdot\boldsymbol\sigma .
\end{equation}
One transverse polarisation decouples, the other acts through $\hat{\mathbf q}\cdot\boldsymbol\sigma$, and the longitudinal one through $\hat{\mathbf y}\cdot\boldsymbol\sigma$. With $|\mathbf g|^2=(1+c)/2$,
\begin{equation}
V_{ij}G_iDG_j=\frac{1+c}2\Big[V_T(\hat{\mathbf q}\cdot\boldsymbol\sigma)D(\hat{\mathbf q}\cdot\boldsymbol\sigma)+V_L(\hat{\mathbf y}\cdot\boldsymbol\sigma)D(\hat{\mathbf y}\cdot\boldsymbol\sigma)\Big]. \label{local}
\end{equation}

For an isotropic singlet gap, $D=1$ and each squared spin matrix is unity, so
\begin{equation}
\lambda_s=N_0\Big\langle(V_T+V_L)\frac{1+c}2\Big\rangle . \label{ls}
\end{equation}
Every contribution is non-negative, so the s-wave channel is attractive although the vertex depends on spin.

For a triplet and a unit vector $\mathbf u$, anticommuting the first two factors gives
\begin{equation}
(\mathbf u\cdot\boldsymbol\sigma)(\mathbf d\cdot\boldsymbol\sigma)(\mathbf u\cdot\boldsymbol\sigma)=[2\mathbf u(\mathbf u\cdot\mathbf d)-\mathbf d]\cdot\boldsymbol\sigma .
\end{equation}
The component of $\mathbf d$ along $\mathbf u$ keeps its sign and the others are reversed, so a triplet can be attracted or repelled according to its texture. Consider $\mathbf d=\mathbf n\times\mathbf k$ with a constant vector $\mathbf n$. It has orbital momentum $l=1$ and total angular momentum $J=1$. For $J=1$ and spin one, $l$ can be 0, 1 or 2, and odd parity leaves $l=1$. No other odd-parity triplet on the Fermi surface has this $J$, so rotational symmetry makes $\mathbf n\times\mathbf k$ an eigenfunction.

Its eigenvalue follows by taking the scalar product of the gap equation with $\mathbf n\times\mathbf k'$ and summing over three orthonormal vectors $\mathbf n$. The sums needed are
\begin{align}
\sum_{\mathbf n}(\mathbf n\times\mathbf k')\cdot(\mathbf n\times\mathbf k)&=3c-c=2c,\\
\sum_{\mathbf n}[\mathbf u\cdot(\mathbf n\times\mathbf k')][\mathbf u\cdot(\mathbf n\times\mathbf k)]
&=(\mathbf k'\times\mathbf u)\cdot(\mathbf k\times\mathbf u)\nonumber\\
&=c-(\mathbf k'\cdot\mathbf u)(\mathbf k\cdot\mathbf u).
\end{align}
For $\mathbf u=\hat{\mathbf q}$ use $\mathbf k'\cdot\mathbf q=1-c$, $\mathbf k\cdot\mathbf q=-(1-c)$ and $q^2=2(1-c)$. The second sum is then $c+(1-c)/2=(1+c)/2$. For $\mathbf u=\hat{\mathbf y}$, which is normal to both momenta, it is $c$. The left side of the gap equation gives $2\lambda_1$, because the first sum equals 2 when $\mathbf k=\mathbf k'$. Therefore
\begin{align}
2\lambda_1&=N_0\Big\langle\frac{1+c}2\big\{V_T[(1+c)-2c]+V_L[2c-2c]\big\}\Big\rangle,\nonumber\\
\lambda_1&=N_0\Big\langle V_T\frac{1-c^2}4\Big\rangle . \label{l1}
\end{align}
This is positive when $V_T$ is. Polar fluctuations thus attract in both the s-wave and this odd-parity channel. The longitudinal mode helps s-wave pairing and drops out of the $J=1$ channel at each scattering angle.

Odd parity does not by itself ensure attraction. The state $\mathbf d=\mathbf k$ is the single odd-parity triplet with $J=0$. For $\mathbf u=\hat{\mathbf q}$ it is mapped to $2\mathbf q(\mathbf q\cdot\mathbf k)/q^2-\mathbf k=-\mathbf q-\mathbf k=-\mathbf k'$, and for $\mathbf u=\hat{\mathbf y}$ to $-\mathbf k$. Projection on $\mathbf k'$ gives
\begin{equation}
\lambda_0=-N_0\Big\langle V_T\frac{1+c}2+V_L\frac{c(1+c)}2\Big\rangle .
\end{equation}
For transverse fluctuations alone $\lambda_0=-\lambda_s$: this channel is repelled as strongly as the s-wave channel is attracted.

The ratio of the two attractive couplings is
\begin{equation}
\frac{\lambda_1}{\lambda_s}=\frac{\langle V_T(1+c)(1-c)\rangle}{2\langle(V_T+V_L)(1+c)\rangle}. \label{ratio}
\end{equation}
Let the fluctuations be independent of momentum with three equal polarisations, $V_T=V_L=V_0$. On the sphere $\langle c\rangle=0$ and $\langle c^2\rangle=1/3$, so
\begin{equation}
\lambda_s=N_0V_0,\qquad \lambda_1=\frac{N_0V_0}4\Big(1-\frac13\Big)=\frac{N_0V_0}6,\qquad \frac{\lambda_1}{\lambda_s}=\frac16 .
\end{equation}
In an ionic crystal, long-range electric forces raise the energy of the longitudinal mode, provided the carriers do not screen them at the momentum transfers involved. If it is frozen out, $V_L=0$, then $\lambda_s$ is halved, $\lambda_1$ is unchanged, and the ratio is $1/3$.

The complete odd-parity spectrum of the equal-polarisation contact model can be found by a second route. Setting $V_T=V_L=V_0$ in (\ref{local}) and using completeness of the three unit vectors, the image of $\mathbf d$ is $-2V_0\,\mathbf g(\mathbf g\cdot\mathbf d)$. Put $\mathbf d=M\mathbf k$ with a constant matrix $M$. Terms odd in $\mathbf k$ average to zero and $\langle k_ak_b\rangle=\delta_{ab}/3$, so
\begin{align}
-2\langle\mathbf g(\mathbf g\cdot M\mathbf k)\rangle
&=-\tfrac12\langle\mathbf k'(\mathbf k\cdot M\mathbf k)+\mathbf k(\mathbf k'\cdot M\mathbf k)\rangle\nonumber\\
&=-\tfrac16(\operatorname{tr}M+M^T)\mathbf k'.
\end{align}
An antisymmetric $M$, which is the form $\mathbf n\times\mathbf k$, gives $+1/6$ three times. A symmetric traceless $M$ gives $-1/6$ five times, and $M=1$ gives $-(3+1)/6=-2/3$. For odd $\mathbf d$ the kernel retains only terms linear in $\mathbf k$, so all higher odd $l$ have zero coupling. In this model $J=1$ is the one attractive odd-parity multiplet. A diagonalisation that starts from the original vertices and keeps $l\le5$ was tested against this spectrum.

Since $(1-c)/2\le1$, equation (\ref{ratio}) also shows that the $J=1$ coupling stays below the s-wave coupling for any non-negative $V_T$ and $V_L$ in the isotropic model. The factor $1-c$ has a simple origin. In nearly forward scattering $\hat{\mathbf q}$ is perpendicular to $\mathbf k$, and so is $\mathbf d=\mathbf n\times\mathbf k$. The map $\mathbf d\to2\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf d)-\mathbf d$ then averages to zero over the directions of $\hat{\mathbf q}$ in the tangent plane. The s-wave gap suffers no such cancellation.

Long-ranged fluctuations therefore favour s-wave over $J=1$. Take $V_L=0$ and $V_T=V_0/(1+\xi_P^2q^2)$, where $\xi_P$ is the correlation length in units of $1/k_F$. With $u=1-c$ and $a=2\xi_P^2$ the denominator is $1+au$, and the average is $\frac12\int_0^2du$. Using $(2-u)/(1+au)=-1/a+(2+1/a)/(1+au)$,
\begin{equation}
\frac{\lambda_s}{N_0V_0}=\frac14\int_0^2\frac{2-u}{1+au}\,du=\frac14\left[\Big(2+\frac1a\Big)\frac{\ln(1+2a)}a-\frac2a\right].
\end{equation}
The other integral follows from $u/(1+au)=[1-1/(1+au)]/a$:
\begin{equation}
\frac{\lambda_1}{N_0V_0}=\frac18\int_0^2\frac{u(2-u)}{1+au}\,du=\frac1{4a}\left(1-\frac{2\lambda_s}{N_0V_0}\right).
\end{equation}
For $a\to0$ these return $1/2$ and $1/6$. For $a\gg1$ they give $\lambda_1/\lambda_s\simeq1/\{2[\ln(2a)-1]\}$, a logarithmic decrease. The computed ratios are 0.244, 0.186 and 0.097 for $\xi_P=1$, 2 and 10. If $V_0$ grows as $\xi_P^2$ on approach to the polar instability, $\lambda_1$ tends to a constant while $\lambda_s$ grows logarithmically. Sufficiently close to the instability the mode energy falls below the assumed cutoff, and the static weak-coupling treatment fails.

A longer range also changes the order of the odd-parity channels. For transverse fluctuations with $\xi_P=1$, the largest odd-parity eigenvalue found with $l\le5$ is the threefold $\lambda_1=0.0618N_0V_0$. At $\xi_P=2$ it is instead 0.0310 with degeneracy seven, against $\lambda_1=0.0234$ in the same units. Seven is the degeneracy of a $J=3$ multiplet, for which odd parity requires $l=3$. The ratio (\ref{ratio}) thus compares s-wave with a definite odd-parity channel, which need not be the strongest one when the fluctuations are long-ranged.

Equal couplings in the two parity sectors arise when the vertex conserves a helicity. Let a single polarisation along $\hat{\mathbf z}$ couple to electrons on a circular Fermi line in the $xy$ plane, and define $h_{\mathbf k}=(\mathbf k\times\boldsymbol\sigma)_z$. Then $h_{\mathbf k}^2=1$, the vertex is $G=\frac12(h_{\mathbf k'}+h_{\mathbf k})$, and
\begin{equation}
h_{\mathbf k'}G=\tfrac12(1+h_{\mathbf k'}h_{\mathbf k})=Gh_{\mathbf k}.
\end{equation}
Scattering preserves the eigenvalue $\pm1$ of $h$. For the odd-parity gap $D=h_{\mathbf k}$ this gives $Gh_{\mathbf k}G=h_{\mathbf k'}G^2$, while $D=1$ gives $G^2=(1+c)/2$. Both couplings equal $N_0\langle V(1+c)/2\rangle$ on the line for any $V(q)$, with $N_0$ now the two-dimensional density of states per spin. For $\xi_P=1$ both are $0.309N_0V_0$. The s-wave gap has the same sign on the two helicities, and the odd-parity gap has opposite signs. In the isotropic problem an odd $h_{\mathbf k}$ conserved by all the active vertices would, by the same steps, be an odd-parity gap with coupling $\lambda_s$. For contact fluctuations the largest odd-parity coupling found is $N_0V_0/6$, against $\lambda_s=N_0V_0$ or $N_0V_0/2$, so no such shared helicity exists there.

On the sphere the s-wave and $J=1$ gaps also differ in anisotropy. For real $\mathbf n$, $\Delta\Delta^\dagger=|\mathbf n\times\mathbf k|^2$, so the odd-parity gap varies as $\sin\theta$ from the axis $\mathbf n$ and has point nodes at the two poles. The linear gap equation leaves the direction of $\mathbf n$ free and does not decide between real and complex $\mathbf n$; that choice is made by terms of higher order in the gap.

Repulsion between electrons can reverse the order of the two channels. A contact density repulsion $U$ replaces the vertex by unity and $V$ by $-U$ in (\ref{gap}), so it adds $-\mu\langle D\rangle$ with $\mu=N_0U$. This average vanishes for every odd gap. With the same cutoff for both interactions, the s-wave coupling becomes $\lambda_s-\mu$ and $\lambda_1$ is unchanged. The $J=1$ state has the larger coupling of the two when $\mu>\lambda_s-\lambda_1$. This does not make it the leading state in general, because the average also vanishes for even singlets with $l\ge2$. By (\ref{local}) their coupling is $N_0\langle(V_T+V_L)\frac{1+c}2P_l(c)\rangle$, with $P_l$ the Legendre polynomial. It is zero for contact fluctuations but not at finite range. For transverse fluctuations the $l=2$ singlet overtakes $J=1$ near $\xi_P=1.35$, and at $\xi_P=2$ its coupling $0.0390N_0V_0$ exceeds both odd-parity values quoted above. With three equal polarisations it is already ahead at $\xi_P=1$, with $0.0795$ against $0.0618$.

As an example with round model parameters, take contact transverse fluctuations with $N_0V_0=0.90$ and $\omega_c=10.0$ meV, which corresponds to 116.0 K. Then $\lambda_s=0.90/2=0.45$ and $\lambda_1=0.90/6=0.15$. To obtain $T_c$, set $y=\xi/2k_BT_c$ in (\ref{gap}) and integrate by parts. For $k_BT_c\ll\omega_c$, with $\int_0^\infty\ln y\,\mathrm{sech}^2y\,dy=\ln(\pi/4)-\gamma$ and $\gamma$ Euler's constant,
\begin{equation}
\frac1\lambda=\ln\frac{\omega_c}{2k_BT_c}+\ln\frac{4e^\gamma}\pi,\qquad
k_BT_c=\frac{2e^\gamma}\pi\,\omega_ce^{-1/\lambda}\simeq1.134\,\omega_ce^{-1/\lambda}.
\end{equation}
The numerical solution of the thermal equation agrees with this form to within one part in a thousand of the closed-form value. It gives $T_c=14.3$ K for s-wave and 0.17 K for $J=1$. A coupling ratio of three has become a temperature ratio of about $e^{1/0.15-1/0.45}=e^{4.44}\simeq85$.

The crossing lies at $\mu=0.45-0.15=0.30$. For $\mu=0.35$ the s-wave coupling is $0.10$ and its transition temperature falls to 0.006 K, below the unchanged 0.17 K of the odd-parity state. This reversal relies on the equal cutoffs. If the repulsion acts up to a larger energy $E$, then $\mu$ is replaced by $\mu/[1+\mu\ln(E/\omega_c)]$. For $E=2\omega_c$ and $\mu=0.35$ the s-wave temperature is 0.35 K, again above the odd-parity one. The crossing moves to $\mu=0.38$ for $E=2\omega_c$ and to $0.97$ for $E=10\omega_c$, and for $E=100\omega_c$ no $\mu$ reaches it. All these temperatures belong to the weak-coupling model: they omit retardation beyond the cutoff, changes of the electron spectrum by the fluctuations, and disorder. The numerical output lists the couplings and temperatures to more digits.

\section*{Computed values}
\begin{verbatim}
Couplings are dimensionless, in units of N0*V0
contact, three polarisations
  lam_s=1.000000 lam_1=0.166667 lam_0=-0.666667
  ratio lam_1/lam_s = 0.166667
  largest odd eigenvalue, l<=5: 0.166667, degeneracy 3
contact, transverse only
  lam_s=0.500000 lam_1=0.166667 lam_0=-0.500000
  ratio lam_1/lam_s = 0.333333
  largest odd eigenvalue, l<=5: 0.166667, degeneracy 3
kF*xi=1, three polarisations
  lam_s=0.505899 lam_1=0.061763 lam_0=-0.382373
  ratio lam_1/lam_s = 0.122085
  largest odd eigenvalue, l<=5: 0.061763, degeneracy 3
kF*xi=1, transverse only
  lam_s=0.252949 lam_1=0.061763 lam_0=-0.252949
  ratio lam_1/lam_s = 0.244170
  largest odd eigenvalue, l<=5: 0.061763, degeneracy 3
kF*xi=2, transverse only
  lam_s=0.125643 lam_1=0.023397 lam_0=-0.125643
  ratio lam_1/lam_s = 0.186220
  largest odd eigenvalue, l<=5: 0.031027, degeneracy 7
kF*xi=10, transverse only: ratio = 0.097321
Planar single polarisation, kF*xi=1: lam_s=0.309017, lam_odd=0.309017
Worked example: contact, transverse only
N0*V0 = 0.90 (dimensionless)
cutoff = 10.0 meV = 116.045 K
lam_s = 0.4500, lam_1 = 0.1500 (dimensionless)
repulsion mu = 0.35 (dimensionless)
mu at which lam_s-mu = lam_1: 0.3000 (dimensionless)
lam_s-mu = 0.1000 (dimensionless)
Tc s-wave, no repulsion = 14.260 K
Tc odd parity J=1 = 0.1675 K
Tc s-wave, with repulsion = 0.00597 K
\end{verbatim}
